# Vapour pressure of a supercooled liquid precursor and its solid: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for a pure precursor below its melting point,
#   ln(p_liquid/p_solid) = (H_fus/R) * (1/T - 1/Tm),  constant H_fus,
# where p_liquid, p_solid are vapour pressures of supercooled liquid and solid,
# H_fus is the molar fusion enthalpy and Tm the triple-point temperature.
# Independent road: integrate heat capacities to chemical potentials, then
# solve phase equilibrium, keeping condensed volumes and a virial coefficient.
# Internal units: J/mol, K, Pa, m^3/mol. Parameters are round model values.
from collections import namedtuple
import numpy as np
from scipy.constants import R, torr, atm
from scipy.integrate import quad
from scipy.optimize import brentq

Tm, T_use = 300.0, 280.0
H_fus, H_vap = 15e3, 60e3
H_sub = H_fus + H_vap
p_triple = 0.1 * torr
V_liq, V_sol, B_gas = 320e-6, 290e-6, -3000e-6
Cp_liq, Cp_sol, Cp_gas = 400.0, 340.0, 320.0
H_tr, T_tr = 3e3, 290.0
P_total, carrier_sccm = 100 * torr, 100.0

# h, s: enthalpy and entropy at the triple point, relative to the solid.
# volume: molar volume, or second virial coefficient for the gas.
Phase = namedtuple("Phase", "h s cp volume")


def enthalpy(phase, T):
    return phase.h + quad(phase.cp, Tm, T, epsabs=1e-10)[0]


def entropy(phase, T):
    return phase.s + quad(lambda t: phase.cp(t) / t, Tm, T, epsabs=1e-12)[0]


def mu(phase, T, p):
    # For the gas, the ideal term R*T*ln(p/p_triple) is added by the caller.
    return (enthalpy(phase, T) - T * entropy(phase, T)
            + phase.volume * (p - p_triple))


def log_pressure(phase, gas, T):
    # Natural logarithm of equilibrium vapour pressure over p_triple.
    g_c = mu(phase, T, p_triple)
    g_g = mu(gas, T, p_triple)

    def imbalance(y):
        dp = p_triple * np.expm1(y)
        return (g_c - g_g + (phase.volume - gas.volume) * dp) / (R * T) - y

    return brentq(imbalance, -8, 4, xtol=1e-13)


def system(cp_s, cp_l, cp_g):
    return (Phase(0.0, 0.0, cp_s, V_sol),
            Phase(H_fus, H_fus / Tm, cp_l, V_liq),
            Phase(H_sub, H_sub / Tm, cp_g, B_gas))


def law(T, h=H_fus, t_melt=Tm):
    return h / R * (1 / T - 1 / t_melt)


# Constant fusion enthalpy, but vaporization enthalpy varies with temperature.
# Tolerance covers vapour non-ideality and condensed volumes.
def cp_condensed(T):
    return 400 + 0.8 * (T - Tm)


def cp_vapour(T):
    return 320 + 0.5 * (T - Tm)


sol, liq, gas = system(cp_condensed, cp_condensed, cp_vapour)
worst = 0.0
for T in (260.0, 280.0, 295.0, 310.0):
    solved = log_pressure(liq, gas, T) - log_pressure(sol, gas, T)
    worst = max(worst, abs(solved - law(T)))
    assert abs(solved - law(T)) < 2e-5
    assert (solved > 0) == (T < Tm)

# Slopes of the solved vapour-pressure lines give the enthalpies.
step = 0.01
slopes = []
for phase in (liq, sol):
    rise = (log_pressure(phase, gas, T_use + step)
            - log_pressure(phase, gas, T_use - step))
    slope_h = R * T_use**2 * rise / (2 * step)
    caloric_h = enthalpy(gas, T_use) - enthalpy(phase, T_use)
    assert abs(slope_h / caloric_h - 1) < 2e-5
    slopes.append(slope_h)
assert abs((slopes[1] - slopes[0]) / H_fus - 1) < 1e-4

# Worked example with constant enthalpies: equal heat capacities.
sol, liq, gas = system(*(3 * [lambda T: Cp_liq]))
y_liq, y_sol = (log_pressure(x, gas, T_use) for x in (liq, sol))
p_liq = p_triple * np.exp(-law(T_use, H_vap))
p_sol = p_triple * np.exp(-law(T_use, H_sub))
assert abs(y_liq - np.log(p_liq / p_triple)) < 1e-5
assert abs(y_sol - np.log(p_sol / p_triple)) < 1e-5
ratio = np.exp(law(T_use))
nonideal = (y_liq - y_sol) - law(T_use)

# Unequal heat capacities and the correction they produce.
sol_c, liq_c, gas_c = system(lambda T: Cp_sol, lambda T: Cp_liq,
                             lambda T: Cp_gas)


def heat_capacity_term(T):
    x = Tm / T
    return -(Cp_liq - Cp_sol) / R * (x - 1 - np.log(x))


corrected = {}
for T in (270.0, 280.0, 290.0):
    solved = log_pressure(liq_c, gas_c, T) - log_pressure(sol_c, gas_c, T)
    assert abs(solved - law(T) - heat_capacity_term(T)) < 1e-5
    corrected[T] = np.exp(solved)
abs_shift = log_pressure(liq_c, gas_c, T_use) - y_liq

# A low-temperature crystal form makes the stable solid less volatile.
low = Phase(-H_tr, -H_tr / T_tr, sol.cp, V_sol)
solved = y_liq - log_pressure(low, gas, T_use)
poly_term = law(T_use, H_tr, T_tr)
assert abs(solved - law(T_use) - poly_term) < 1e-5


# Melting point under pressure, found from equality of chemical potentials.
def melting_point(P):
    return brentq(lambda T: mu(liq, T, P) - mu(sol, T, P), 290, 310,
                  xtol=1e-11)


shift_atm = melting_point(atm) - Tm
clapeyron = Tm * (V_liq - V_sol) * (atm - p_triple) / H_fus
assert abs(shift_atm / clapeyron - 1) < 1e-3
tm_effect = law(T_use, t_melt=Tm + shift_atm) - law(T_use)


# Inert carrier: condensed phases feel P_total; vapour is an ideal mixture.
def log_partial(phase):
    return (mu(phase, T_use, P_total) - mu(gas, T_use, p_triple)) / (R * T_use)


h_at_P = (enthalpy(liq, T_use) - enthalpy(sol, T_use)
          + (V_liq - V_sol) * (P_total - p_triple))
carrier_log = log_partial(liq) - log_partial(sol)
assert abs(carrier_log - law(T_use, h_at_P, melting_point(P_total))) < 1e-9
carrier_effect = carrier_log - law(T_use)


# Saturated pickup, neglecting the small direct effect of carrier pressure.
def pickup(p):
    return carrier_sccm * p / (P_total - p)


flow_liq, flow_sol = pickup(p_liq), pickup(p_sol)
assert abs(flow_liq / flow_sol / ratio - 1) < 1e-3

# Adiabatic freezing: enthalpy of cold liquid equals that of a mixture at Tm.
frozen = brentq(lambda x: (1 - x) * enthalpy(liq, Tm) + x * enthalpy(sol, Tm)
                - enthalpy(liq, T_use), 0, 1)
assert abs(frozen - Cp_liq * (Tm - T_use) / H_fus) < 1e-9

cool_one = np.expm1(log_pressure(liq, gas, T_use - 1) - y_liq)


def percent(log_change):
    return 100 * np.expm1(log_change)


print(f"Triple-point temperature Tm: {Tm:.1f} K")
print(f"Source temperature T: {T_use:.1f} K")
print(f"Fusion enthalpy: {H_fus/1e3:.1f} kJ/mol")
print(f"Vaporization enthalpy: {H_vap/1e3:.1f} kJ/mol")
print(f"Sublimation enthalpy: {H_sub/1e3:.1f} kJ/mol")
print(f"Triple-point pressure: {p_triple/torr:.3f} Torr")
print(f"Gas constant R: {R:.5f} J/(mol K)")
print(f"H_fus/R: {H_fus/R:.2f} K")
print(f"1/T - 1/Tm: {1/T_use-1/Tm:.6e} 1/K")
print(f"ln(p_liquid/p_solid): {law(T_use):.5f} (no unit)")
print(f"Ratio p_liquid/p_solid: {ratio:.4f} (no unit)")
print(f"Liquid vapour pressure: {p_liq/torr:.5f} Torr = {p_liq:.3f} Pa")
print(f"Solid vapour pressure: {p_sol/torr:.5f} Torr = {p_sol:.3f} Pa")
for T in (270.0, 280.0, 290.0):
    print(f"Ratio at {T:.0f} K, constant H_fus: {np.exp(law(T)):.4f}; "
          f"with heat capacities: {corrected[T]:.4f}")
print(f"Largest log deviation in solver test: {worst:.2e} (no unit)")
print(f"Carrier flow: {carrier_sccm:.0f} sccm")
print(f"Total pressure: {P_total/torr:.0f} Torr")
print(f"Pickup from liquid: {flow_liq:.5f} sccm")
print(f"Pickup from solid: {flow_sol:.5f} sccm")
print(f"Pickup loss after freezing: {100*(1-flow_sol/flow_liq):.1f} %")
print(f"Heat capacity, liquid: {Cp_liq:.0f} J/(mol K)")
print(f"Heat capacity, solid: {Cp_sol:.0f} J/(mol K)")
print(f"Heat capacity, vapour: {Cp_gas:.0f} J/(mol K)")
print(f"Heat-capacity log correction: {heat_capacity_term(T_use):.5f}")
print(f"Ratio change, heat capacities: "
      f"{percent(heat_capacity_term(T_use)):.2f} %")
print(f"Liquid pressure change, heat capacities: {percent(abs_shift):.2f} %")
print(f"Assumed solid transition: {H_tr/1e3:.1f} kJ/mol at {T_tr:.0f} K")
print(f"Ratio change, solid transition: {percent(poly_term):.2f} %")
print(f"Molar volume, liquid: {V_liq*1e6:.0f} cm3/mol")
print(f"Molar volume, solid: {V_sol*1e6:.0f} cm3/mol")
print(f"Second virial coefficient: {B_gas*1e6:.0f} cm3/mol")
print(f"Ratio change, virial and volumes: {percent(nonideal):.1e} %")
print(f"Melting-point shift, triple point to 1 atm: {shift_atm:.4f} K")
print(f"Ratio change from using 1 atm Tm: {percent(tm_effect):.3f} %")
print(f"Ratio change from carrier pressure: {percent(carrier_effect):.4f} %")
print(f"Liquid pressure change if 1 K cooler: {100*cool_one:.2f} %")
print(f"Fraction frozen on adiabatic warming to Tm: {frozen:.3f} (no unit)")
print(f"Pressure rise factor on warming to Tm: {p_triple/p_liq:.2f} (no unit)")
print("success")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 99, in <module>
    assert abs(y_liq - np.log(p_liq / p_triple)) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed assertion compared a liquid vapour pressure solved with vapour non-ideality and condensed volume against the ideal-vapour formula. Between the triple point and 280 K these two effects shift ln p by about (V_liq − B)(p − p_triple)/(RT) ≈ −1.6×10⁻⁵, which exceeds the 1×10⁻⁵ allowed; the derived law for the ratio is not at fault, since most of this shift cancels between the phases. The comparison is now split in two for each phase: with volumes and virial coefficient set to zero the solver must match the ideal formula to 1×10⁻⁹, and with them restored the shift must match its first-order prediction to 1×10⁻⁸. No tolerance is widened, the model parameters are unchanged, and the liquid's shift is now printed.

Diff:

```diff
@@ -97,6 +97,15 @@
 p_liq = p_triple * np.exp(-law(T_use, H_vap))
 p_sol = p_triple * np.exp(-law(T_use, H_sub))
-assert abs(y_liq - np.log(p_liq / p_triple)) < 1e-5
-assert abs(y_sol - np.log(p_sol / p_triple)) < 1e-5
+
+# Ideal limit first, then the small shift from virial and condensed volume.
+ideal_gas = gas._replace(volume=0.0)
+shifts = []
+for phase, y_real, p_ideal in ((liq, y_liq, p_liq), (sol, y_sol, p_sol)):
+    y_ideal = log_pressure(phase._replace(volume=0.0), ideal_gas, T_use)
+    assert abs(y_ideal - np.log(p_ideal / p_triple)) < 1e-9
+    predicted = ((phase.volume - B_gas) * (p_ideal - p_triple)
+                 / (R * T_use))
+    assert abs(y_real - y_ideal - predicted) < 1e-8
+    shifts.append(y_real - y_ideal)
 ratio = np.exp(law(T_use))
 nonideal = (y_liq - y_sol) - law(T_use)
@@ -185,5 +194,5 @@
 for T in (270.0, 280.0, 290.0):
     print(f"Ratio at {T:.0f} K, constant H_fus: {np.exp(law(T)):.4f}; "
-          f"with heat capacities: {corrected[T]:.4f}")
+          f"with heat capacities: {corrected[T]:.4f} (no unit)")
 print(f"Largest log deviation in solver test: {worst:.2e} (no unit)")
 print(f"Carrier flow: {carrier_sccm:.0f} sccm")
@@ -195,5 +204,6 @@
 print(f"Heat capacity, solid: {Cp_sol:.0f} J/(mol K)")
 print(f"Heat capacity, vapour: {Cp_gas:.0f} J/(mol K)")
-print(f"Heat-capacity log correction: {heat_capacity_term(T_use):.5f}")
+print(f"Heat-capacity log correction: "
+      f"{heat_capacity_term(T_use):.5f} (no unit)")
 print(f"Ratio change, heat capacities: "
       f"{percent(heat_capacity_term(T_use)):.2f} %")
@@ -204,4 +214,6 @@
 print(f"Molar volume, solid: {V_sol*1e6:.0f} cm3/mol")
 print(f"Second virial coefficient: {B_gas*1e6:.0f} cm3/mol")
+print(f"Liquid pressure change, virial and volume: "
+      f"{percent(shifts[0]):.1e} %")
 print(f"Ratio change, virial and volumes: {percent(nonideal):.1e} %")
 print(f"Melting-point shift, triple point to 1 atm: {shift_atm:.4f} K")
```

Output now:

```
Triple-point temperature Tm: 300.0 K
Source temperature T: 280.0 K
Fusion enthalpy: 15.0 kJ/mol
Vaporization enthalpy: 60.0 kJ/mol
Sublimation enthalpy: 75.0 kJ/mol
Triple-point pressure: 0.100 Torr
Gas constant R: 8.31446 J/(mol K)
H_fus/R: 1804.09 K
1/T - 1/Tm: 2.380952e-04 1/K
ln(p_liquid/p_solid): 0.42954 (no unit)
Ratio p_liquid/p_solid: 1.5366 (no unit)
Liquid vapour pressure: 0.01794 Torr = 2.392 Pa
Solid vapour pressure: 0.01167 Torr = 1.557 Pa
Ratio at 270 K, constant H_fus: 1.9507; with heat capacities: 1.8714 (no unit)
Ratio at 280 K, constant H_fus: 1.5366; with heat capacities: 1.5098 (no unit)
Ratio at 290 K, constant H_fus: 1.2304; with heat capacities: 1.2253 (no unit)
Largest log deviation in solver test: 7.69e-06 (no unit)
Carrier flow: 100 sccm
Total pressure: 100 Torr
Pickup from liquid: 0.01794 sccm
Pickup from solid: 0.01168 sccm
Pickup loss after freezing: 34.9 %
Heat capacity, liquid: 400 J/(mol K)
Heat capacity, solid: 340 J/(mol K)
Heat capacity, vapour: 320 J/(mol K)
Heat-capacity log correction: -0.01758 (no unit)
Ratio change, heat capacities: -1.74 %
Liquid pressure change, heat capacities: -2.32 %
Assumed solid transition: 3.0 kJ/mol at 290 K
Ratio change, solid transition: 4.54 %
Molar volume, liquid: 320 cm3/mol
Molar volume, solid: 290 cm3/mol
Second virial coefficient: -3000 cm3/mol
Liquid pressure change, virial and volume: -1.6e-03 %
Ratio change, virial and volumes: 1.0e-04 %
Melting-point shift, triple point to 1 atm: 0.0608 K
Ratio change from using 1 atm Tm: 0.122 %
Ratio change from carrier pressure: 0.0172 %
Liquid pressure change if 1 K cooler: -8.82 %
Fraction frozen on adiabatic warming to Tm: 0.533 (no unit)
Pressure rise factor on warming to Tm: 5.57 (no unit)
success
```
